# Potential Lineup as the First Moment of a Neutral Interface Charge: verification in Python

```python
# RESULT UNDER TEST
# For a planar interface with macroscopic charge density rho_bar(z), the
# potential step (right minus left) is (1/eps0) * integral z rho_bar dz.
# It is independent of the origin of z only if integral rho_bar dz = 0.
# With net charge, the moment about z0 gives the step between the two outer
# straight-line potentials extrapolated to z0.
# Symbols: z in nm (metal z<0, semiconductor z>0), rho in e/nm^3,
# potential in V, field in V/nm, K = e/eps0 in V nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.optimize import minimize_scalar

K = sc.e / sc.epsilon_0 * 1e9
h = 0.001
z = np.arange(-4500, 4501) * h


def index(position):
    return int(round((position - z[0]) / h))


def sheet(charge, centre, width):
    shape = np.exp(-0.5 * ((z - centre) / width) ** 2)
    return charge * shape / (width * np.sqrt(2 * np.pi))


def box_average(values, period):
    n = int(round(period / h))
    kernel = np.ones(n + 1)
    kernel[[0, -1]] = 0.5
    return np.convolve(values, kernel / n, mode="same")


def cell_mean(values, start, period):
    i, n = index(start), int(round(period / h))
    return trapezoid(values[i:i + n + 1], dx=h) / period


# Model inputs: plane spacing, charge per plane, Gaussian widths
a_m, q_m, w_m = 0.270, 40.0, 0.080
a_s, q_s, w_s = 0.136, 27.0, 0.070
w_ion = 0.030
n_m, n_s = 12, 24
transfer, distance, w_t = 0.05, 0.20, 0.050
fermi_term, conduction_term = 2.70, 3.00

rho = np.zeros_like(z)
for j in range(n_m):
    c = -(j + 0.5) * a_m
    rho += sheet(q_m, c, w_ion) - sheet(q_m, c, w_m)
for j in range(n_s):
    c = (j + 0.5) * a_s
    rho += sheet(q_s, c, w_ion) - sheet(q_s, c, w_s)
# electrons leave the metal side and arrive on the semiconductor side
rho += sheet(transfer, -distance / 2, w_t)
rho -= sheet(transfer, distance / 2, w_t)

# Road 1: integrate the microscopic Poisson equation, average over cells
field = K * cumulative_trapezoid(rho, dx=h, initial=0)
phi = -cumulative_trapezoid(field, dx=h, initial=0)
phi_m = cell_mean(phi, -6 * a_m, a_m)
phi_s = cell_mean(phi, 12 * a_s, a_s)
step_direct = phi_s - phi_m

# Road 2: first moment of the doubly averaged charge near the interface
rho_bar = box_average(box_average(rho, a_m), a_s)
bulk = (np.abs(z) > 1.2) & (np.abs(z) < 2.0)
assert np.max(np.abs(rho_bar[bulk])) < 1e-8
lo, hi = index(-1.6), index(1.6)
zi, ri = z[lo:hi + 1], rho_bar[lo:hi + 1]
sigma = trapezoid(ri, dx=h)
moment = trapezoid(zi * ri, dx=h)
step_moment = K * moment
moment_shifted = trapezoid((zi - 1.0) * ri, dx=h)
assert abs(sigma) < 1e-8
assert abs(step_moment - step_direct) < 1e-5
assert abs(K * (moment_shifted - moment)) < 1e-6

# The averaged potential is flat in both bulks
phi_bar = box_average(box_average(phi, a_m), a_s)
for side, level in ((-1, phi_m), (1, phi_s)):
    region = (side * z > 1.2) & (side * z < 2.0)
    assert np.max(np.abs(phi_bar[region] - level)) < 1e-5

# A further symmetric filter leaves the moment unchanged
extra_filter = box_average(rho_bar, a_m)[lo:hi + 1]
assert abs(K * trapezoid(zi * extra_filter, dx=h) - step_moment) < 1e-5

# Road 3: bulk mean potentials from the second moments of single planes
plane_m = sheet(q_m, 0, w_ion) - sheet(q_m, 0, w_m)
plane_s = sheet(q_s, 0, w_ion) - sheet(q_s, 0, w_s)
mean_m = -K * trapezoid(z**2 * plane_m, dx=h) / (2 * a_m)
mean_s = -K * trapezoid(z**2 * plane_s, dx=h) / (2 * a_s)
step_planes = mean_s - mean_m
step_transfer = -K * transfer * distance
assert abs(mean_m - phi_m) < 1e-5
assert abs(step_planes + step_transfer - step_direct) < 1e-5

# Raw charge: even neutral cuts give a point-potential difference
left, right = index(-6 * a_m), index(12 * a_s)
raw_charge = trapezoid(rho[left:right + 1], dx=h)
raw_step = K * trapezoid((z * rho)[left:right + 1], dx=h)
assert abs(raw_charge) < 1e-6
assert abs(raw_step - (phi[right] - phi[left])) < 2e-3
assert abs(raw_step - step_direct) > 0.1
running = K * cumulative_trapezoid((z * rho)[left:], dx=h, initial=0)
cuts = running[right - left:right - left + int(round(a_s / h)) + 1]
raw_spread = np.ptp(cuts)
assert raw_spread > 1.0

# Barrier from absolute levels and from the lineup
barrier = conduction_term - fermi_term - step_moment
level_c = -phi_s + conduction_term
level_f = -phi_m + fermi_term
assert abs(barrier - (level_c - level_f)) < 1e-5

# Charged interface in an outer field: compare extrapolated lines
missed = 0.01
rc = ri + sheet(missed, distance / 2, w_t)[lo:hi + 1]
outer_field = 0.03
fc = outer_field + K * cumulative_trapezoid(rc, dx=h, initial=0)
pc = -cumulative_trapezoid(fc, dx=h, initial=0)
line_l = np.polyfit(zi[zi < -1.2], pc[zi < -1.2], 1)
line_r = np.polyfit(zi[zi > 1.2], pc[zi > 1.2], 1)
charged_steps = []
for z0 in (-1.0, 0.0, 1.0):
    by_lines = np.polyval(line_r, z0) - np.polyval(line_l, z0)
    by_moment = K * trapezoid((zi - z0) * rc, dx=h)
    assert abs(by_lines - by_moment) < 1e-5
    charged_steps.append((z0, by_lines))
field_jump = line_l[0] - line_r[0]
assert abs(field_jump - K * missed) < 1e-5

print(f"e/eps0 = {K:.4f} V nm")
print(f"Metal: spacing {a_m:.3f} nm, charge {q_m:.1f} e/nm^2")
print(f"Semiconductor: spacing {a_s:.3f} nm, charge {q_s:.1f} e/nm^2")
print(f"Ion sheet width = {w_ion:.3f} nm")
print(f"Electron widths: metal {w_m:.3f}, semic. {w_s:.3f} nm")
print(f"Planes in slab: metal {n_m}, semiconductor {n_s}")
print(f"Transferred electrons = {transfer:.3f} per nm^2")
print(f"Transfer distance = {distance:.2f} nm, width {w_t:.3f} nm")
print(f"Mean potential, metal = {phi_m:.4f} V")
print(f"Mean potential, semiconductor = {phi_s:.4f} V")
print(f"Lineup from cell averages = {step_direct:.4f} V")
print(f"Averaged charge: min {ri.min():.3f}, max {ri.max():.3f} e/nm^3")
print(f"Magnitude of net interface charge = {abs(sigma):.1e} e/nm^2")
print(f"First moment = {moment:.6f} e/nm")
print(f"Lineup from first moment = {step_moment:.4f} V")
print(f"Same, origin moved 1 nm = {K * moment_shifted:.4f} V")
print(f"Plane part of lineup = {step_planes:.4f} V")
print(f"Transfer part of lineup = {step_transfer:.4f} V")
print(f"Raw moment, neutral cuts = {raw_step:.3f} V")
print(f"Raw moment spread about interface, moving one cut = {raw_spread:.1f} V")
print(f"E_F minus metal mean energy = {fermi_term:.2f} eV")
print(f"E_C minus semic. mean energy = {conduction_term:.2f} eV")
print(f"n-type barrier = {barrier:.3f} eV")
print(f"Charge error in test = {missed:.3f} e/nm^2")
print(f"Outer field on left in test = {outer_field:.3f} V/nm")
print(f"Field jump from charge error = {field_jump:.4f} V/nm")
for z0, value in charged_steps:
    print(f"Charged step at z0 = {z0:+.0f} nm: {value:.4f} V")

# Effects absent from the neutral, undoped model; rough silicon inputs
eps_r, temperature, n_c = 11.7, 300.0, 2.8e19
mass_light, mass_heavy = 0.19, 0.92
eps = eps_r * sc.epsilon_0
kt = sc.k * temperature / sc.e
print(f"Rough Si inputs: eps_r {eps_r:.1f}, N_c {n_c:.1e} cm^-3")
print(f"Rough normal masses = {mass_light:.2f}, {mass_heavy:.2f} m_e")
print(f"Temperature = {temperature:.0f} K, kT = {1e3 * kt:.1f} meV")
for doping in (1e17, 1e19):
    n_d = doping * 1e6
    bending = barrier - kt * np.log(n_c / doping)
    width = np.sqrt(2 * eps * bending / (sc.e * n_d))
    peak = sc.e * n_d * width / eps
    # moment of total charge; the net sheet, idealized at x=0, adds none
    x = np.linspace(0, width, 2001)
    total_density = np.full_like(x, sc.e * n_d / eps_r)
    drop = trapezoid(x * total_density, x) / sc.epsilon_0
    assert abs(drop / bending - 1) < 1e-5
    # field including the thermal electron tail of the depletion layer
    area = quad(lambda v: 1 - np.exp(-v / kt), 0, bending)[0]
    peak_tail = np.sqrt(2 * sc.e * n_d * area / eps)
    assert abs(peak_tail / peak - 1) < 0.05
    # image-force lowering in a constant field equal to the peak field:
    # formula against a numerical maximum
    lowering = np.sqrt(sc.e * peak / (4 * np.pi * eps))

    def depth(x_nm):
        s = x_nm * 1e-9
        return sc.e / (16 * np.pi * eps * s) + peak * s

    top = minimize_scalar(depth, bounds=(0.01, 20), method="bounded",
                          options={"xatol": 1e-8})
    assert abs(top.fun / lowering - 1) < 1e-5
    # tunnelling energy: formula against the barrier action integral
    energies = []
    for mass in (mass_light, mass_heavy):
        m = mass * sc.m_e
        e00 = 0.5 * sc.hbar * np.sqrt(n_d / (m * eps))
        root = np.sqrt(2 * m * sc.e * bending) / sc.hbar
        action = 2 * width * root * quad(lambda u: 1 - u, 0, 1)[0]
        assert abs(action * e00 / bending - 1) < 1e-8
        energies.append(1e3 * e00)
    net = -sc.epsilon_0 * peak * 100
    print(f"Doping {doping:.0e} cm^-3, N_d/N_c = {doping / n_c:.4f}")
    print(f"  band bending {bending:.3f} eV, width {width * 1e9:.1f} nm")
    print(f"  peak field = {peak * 1e-8:.3f} MV/cm")
    print(f"  peak field with thermal tail = {peak_tail * 1e-8:.3f} MV/cm")
    print(f"  net charge at interface plane = {net:.4f} uC/cm^2")
    print(f"  potential change over 1 nm at peak field = {peak * 1e-6:.1f} mV")
    print(f"  image lowering {1e3 * lowering:.1f} meV at {top.x:.2f} nm")
    print(f"  tunnelling energy, light mass = {energies[0]:.2f} meV")
    print(f"  tunnelling energy, heavy mass = {energies[1]:.2f} meV")

print("PASS")
```

Running it gives:

```
e/eps0 = 18.0951 V nm
Metal: spacing 0.270 nm, charge 40.0 e/nm^2
Semiconductor: spacing 0.136 nm, charge 27.0 e/nm^2
Ion sheet width = 0.030 nm
Electron widths: metal 0.080, semic. 0.070 nm
Planes in slab: metal 12, semiconductor 24
Transferred electrons = 0.050 per nm^2
Transfer distance = 0.20 nm, width 0.050 nm
Mean potential, metal = 7.3721 V
Mean potential, semiconductor = 7.0039 V
Lineup from cell averages = -0.3682 V
Averaged charge: min -15.908, max 15.908 e/nm^3
Magnitude of net interface charge = 2.0e-14 e/nm^2
First moment = -0.020349 e/nm
Lineup from first moment = -0.3682 V
Same, origin moved 1 nm = -0.3682 V
Plane part of lineup = -0.1873 V
Transfer part of lineup = -0.1810 V
Raw moment, neutral cuts = 3.568 V
Raw moment spread about interface, moving one cut = 199.8 V
E_F minus metal mean energy = 2.70 eV
E_C minus semic. mean energy = 3.00 eV
n-type barrier = 0.668 eV
Charge error in test = 0.010 e/nm^2
Outer field on left in test = 0.030 V/nm
Field jump from charge error = 0.1810 V/nm
Charged step at z0 = -1 nm: -0.1692 V
Charged step at z0 = +0 nm: -0.3501 V
Charged step at z0 = +1 nm: -0.5311 V
Rough Si inputs: eps_r 11.7, N_c 2.8e+19 cm^-3
Rough normal masses = 0.19, 0.92 m_e
Temperature = 300 K, kT = 25.9 meV
Doping 1e+17 cm^-3, N_d/N_c = 0.0036
  band bending 0.523 eV, width 82.2 nm
  peak field = 0.127 MV/cm
  peak field with thermal tail = 0.124 MV/cm
  net charge at interface plane = -0.0113 uC/cm^2
  potential change over 1 nm at peak field = 12.7 mV
  image lowering 39.6 meV at 1.56 nm
  tunnelling energy, light mass = 3.94 meV
  tunnelling energy, heavy mass = 1.79 meV
Doping 1e+19 cm^-3, N_d/N_c = 0.3571
  band bending 0.642 eV, width 9.1 nm
  peak field = 1.409 MV/cm
  peak field with thermal tail = 1.380 MV/cm
  net charge at interface plane = -0.1247 uC/cm^2
  potential change over 1 nm at peak field = 140.9 mV
  image lowering 131.7 meV at 0.47 nm
  tunnelling energy, light mass = 39.38 meV
  tunnelling energy, heavy mass = 17.90 meV
PASS
```
